# Why bulk spin density alone does not fix tunnelling polarization

A conductance per area has the units of \(e^2\times\)(states per energy and volume)\(\times\)(velocity), because \(\mathrm{C^2\,J^{-1}\,m^{-3}\times m\,s^{-1}=S\,m^{-2}}\). A density of states \(N\) therefore cannot give a conductance by itself. Something with the dimension of a velocity must multiply it, and a dimensionless transmission probability may enter as well. For each spin \(\sigma\) the form is

\[
\frac{G_\sigma}{A}=\text{number}\times e^2N_\sigma W_\sigma ,
\]

where \(W_\sigma\) is a velocity weighted by transmission. Exchanging the two spins must reverse the sign of any polarization. If \(W_\uparrow=W_\downarrow\), the spin dependence comes from \(N_\sigma\) alone; otherwise it does not.

## The belief and its appeal

The belief is that the spin polarization of a tunnelling current equals that of the ferromagnet's bulk density of states at the Fermi level,

\[
P_N=\frac{N_\uparrow-N_\downarrow}{N_\uparrow+N_\downarrow}.
\]

It has a respectable argument behind it. In the golden rule the tunnelling rate is proportional to a squared matrix element times the densities of initial and final states. If the matrix element is the same for all states, it cancels from the ratio, and so does a nonmagnetic counter-electrode. What remains is \(P_N\).

The weak point is the word "same". The matrix element contains the flux with which a state strikes the barrier, its matching at the interface and its decay inside the oxide. These differ between bands, and an exchange-split metal has different bands at the Fermi level for its two spins.

## Density and velocity combine

Consider a ferromagnet, a barrier of thickness \(d\) and a nonmagnetic counter-electrode, with \(z\) along the normal. Bias and temperature are low, spin is conserved, and the wavevector \(\mathbf k_\parallel\) in the plane is conserved. The Landauer formula for one spin is

\[
\frac{G_\sigma}{A}=\frac{e^2}{h}\sum_j\int\frac{d^2k_\parallel}{(2\pi)^2}\,T_{j\sigma}(\mathbf k_\parallel),
\]

where \(j\) labels the bands. Each band is taken to have at most one forward-moving state at the Fermi energy for a given \(\mathbf k_\parallel\); if it has several, each counts as a separate channel and the final result is the same. At fixed \(\mathbf k_\parallel\), \(dE=\hbar v_z\,dk_z\), so each forward-moving state at the Fermi energy satisfies

\[
1=\int_{v_z>0}dk_z\,\hbar v_z\,\delta(E-E_F).
\]

Insert this factor and use \(d^2k_\parallel dk_z/(2\pi)^2=2\pi\,d^3k/(2\pi)^3\). Since \(2\pi\hbar=h\), Planck's constant cancels:

\[
\frac{G_\sigma}{A}=e^2\sum_j\int_{v_z>0}\frac{d^3k}{(2\pi)^3}\,\delta(E-E_F)\,v_zT_{j\sigma}.
\]

Without spin-orbit coupling \(E(\mathbf k)=E(-\mathbf k)\) for each spin, so half of the states move forward and the integral without \(v_zT\) is \(N_\sigma/2\). Let \(W_\sigma=\langle v_zT\rangle\) be the average over these forward states, each counted equally. Then

\[
\boxed{\frac{G_\sigma}{A}=\frac{e^2}{2}N_\sigma W_\sigma}
\]

Define \(P_W\) from \(W_\sigma\) as \(P_N\) was defined from \(N_\sigma\). With the upper sign for spin up, \(N_\sigma\propto1\pm P_N\) and \(W_\sigma\propto1\pm P_W\). The difference and sum of the two conductances are proportional to

\[
(1+P_N)(1+P_W)-(1-P_N)(1-P_W)=2(P_N+P_W),
\]
\[
(1+P_N)(1+P_W)+(1-P_N)(1-P_W)=2(1+P_NP_W).
\]

The tunnelling polarization is their ratio,

\[
P_T=\frac{P_N+P_W}{1+P_NP_W},\qquad
P_T-P_N=\frac{P_W(1-P_N^2)}{1+P_NP_W}.
\]

For \(|P_N|<1\), the belief holds if and only if \(P_W=0\). The density of states is a real factor in the answer, but it is one of two.

Setting \(T=1\) for every state shows what velocity does alone. This is an idealization: even without a barrier, mismatched electrodes reflect part of the flux. Take a parabolic band of mass \(m\) and Fermi wavevector \(k_F\). Then \(N=mk_F/(2\pi^2\hbar^2)\) and \(\langle v_z\rangle=\hbar k_F/(2m)\), so

\[
\frac{h}{2}N\langle v_z\rangle=\frac{k_F^2}{4\pi}.
\]

The mass has cancelled. A heavy band has many states, but they arrive slowly; the number of open channels per area depends on the projected area of the Fermi surface.

## What the barrier selects

Write \(v=\hbar k_z/m\) in an electrode and \(u=\hbar\kappa/m_B\) in the barrier, where \(\kappa\) is the amplitude's decay constant and \(m_B\) the barrier mass. The quantities \(\psi\) and \(\hbar\psi'/m\) are continuous. With a transmitted wave \(t\,e^{ik_R(z-d)}\), the barrier solution that matches it at \(z=d\) is

\[
\psi=t\left[\cosh\kappa(z-d)+\frac{iv_R}{u}\sinh\kappa(z-d)\right].
\]

Let \(c=\cosh\kappa d\) and \(s=\sinh\kappa d\). On the left \(\psi=e^{ik_Lz}+re^{-ik_Lz}\), so matching at \(z=0\) gives

\[
1+r=t\left(c-\frac{iv_R}{u}s\right),\qquad
iv_L(1-r)=t(-us+iv_Rc).
\]

Divide the second equation by \(iv_L\) and add the first to remove \(r\):

\[
\frac2t=\left(1+\frac{v_R}{v_L}\right)c+i\left(\frac{u}{v_L}-\frac{v_R}{u}\right)s.
\]

Transmission is a ratio of fluxes, \(T=(v_R/v_L)|t|^2\). Multiplying numerator and denominator by \(v_L^2u^2\) gives

\[
T=\frac{4v_Lv_Ru^2}{u^2(v_L+v_R)^2c^2+(u^2-v_Lv_R)^2s^2}.
\]

Now put \(c^2=1+s^2\). The coefficient of \(s^2\) becomes \(u^2(v_L+v_R)^2+(u^2-v_Lv_R)^2=(u^2+v_L^2)(u^2+v_R^2)\), because the cross terms cancel. For a thick barrier \(s^2\to e^{2\kappa d}/4\), and therefore

\[
T\to S_LS_Re^{-2\kappa d},\qquad S=\frac{4uv}{u^2+v^2}.
\]

The interface factor \(S\) is largest at \(v=u\). A state can couple poorly because it is too slow or because it is too fast.

For an isotropic barrier mass \(\kappa^2=\kappa_0^2+k_\parallel^2\). At small \(k_\parallel\), \(\kappa\simeq\kappa_0+k_\parallel^2/(2\kappa_0)\), so the transmission carries the factor \(e^{-k_\parallel^2d/\kappa_0}\). States near normal incidence are favoured, and

\[
\int_0^\infty\frac{k_\parallel dk_\parallel}{2\pi}e^{-k_\parallel^2d/\kappa_0}=\frac{\kappa_0}{4\pi d}.
\]

Band symmetry enters through \(\kappa_0\). In a scalar barrier potential \(V(x,y)\), periodic in the plane, try \(\psi=\chi(x,y)e^{-\kappa z}\) at \(\mathbf k_\parallel=0\). The Schrödinger equation becomes

\[
\left[-\frac{\hbar^2}{2m}\nabla_\parallel^2+V\right]\chi=\varepsilon\chi,\qquad
\kappa^2=\frac{2m(\varepsilon-E)}{\hbar^2}.
\]

The lowest lateral state has no nodes, so it is even under the mirrors of the lattice. A state that is odd under a mirror must vanish on it, has a higher \(\varepsilon\), and decays faster. For a free-electron mass, a period of 0.3 nm, a potential \(-6\cos(2\pi x/0.3\,\mathrm{nm})\) eV and a lowest lateral level 1 eV above \(E\), the decay constants are 5.1 nm⁻¹ (even) and 22.1 nm⁻¹ (odd).

This ordering is not a theorem for oxides. Their gap states also connect to valence bands below \(E\), and the order must be taken from the complex band structure.

## A number that refutes the belief

Take a barrier with \(d=1.0\) nm, \(m_B=0.4\,m_0\), and effective heights of 1.0 eV for even states and 4.0 eV for odd ones. Then \(\kappa_0\) is 3.24 and 6.48 nm⁻¹. At normal incidence the exponential factor for odd states is smaller by \(e^{-2(6.48-3.24)}=1.5\times10^{-3}\).

Each spin has a light even band of mass \(m_0\) and a heavy odd band of mass \(3m_0\). Depth means the Fermi energy minus the band bottom. The four bands stand only for the states at the Fermi level, which are all that enter \(N\) and \(G\). Up is called majority and down minority on the assumption of further filled up bands that are not modelled. The listed bands alone, with \(k_F^3/(6\pi^2)\) electrons each, hold fewer up than down electrons (13.7 against 21.9 nm⁻³), and their depths are not a rigid exchange shift. The counter-electrode has free-electron bands 6 eV deep for both symmetries.

| Band | Depth (eV) | \(N\) (eV⁻¹ nm⁻³) | \(G/A\) (S/µm²) |
|---|---:|---:|---:|
| up, even | 3.0 | 5.90 | 0.0663 |
| up, odd | 0.3 | 9.69 | 0.000029 |
| down, even | 0.2 | 1.52 | 0.0182 |
| down, odd | 1.5 | 21.68 | 0.000073 |

The minority odd band holds \(21.68/23.20=93\%\) of the minority states and carries about 0.4% of the minority current. The totals \(N_\uparrow=15.59\) and \(N_\downarrow=23.20\) eV⁻¹ nm⁻³ give

\[
P_N=\frac{15.59-23.20}{15.59+23.20}=-0.196.
\]

The transmission-weighted velocities are \(W_\uparrow=53.1\) m/s and \(W_\downarrow=9.8\) m/s. They are far below the Fermi velocities, 188 to 1027 km/s, because they contain \(T\). They give \(P_W=0.688\), so

\[
P_T=\frac{-0.196+0.688}{1-0.196\times0.688}=+0.568.
\]

The density of states gets even the sign wrong. With the metal held fixed, the weights can be added in turn:

| Weight included | Polarization |
|---|---:|
| density of states | −0.196 |
| and velocity (\(T=1\)) | −0.093 |
| and a 1.0 eV barrier for all bands | +0.162 |
| and a 4.0 eV barrier for odd bands | +0.568 |

The sign changes before symmetry filtering is introduced. The third row brings in interface matching and the preference for small \(k_\parallel\) together, so it does not separate these two effects. Symmetry-dependent decay then supplies the largest single step in this sequence.

## The thick limit, and a sign set by the barrier

If both spins have a slowly decaying even state at \(\mathbf k_\parallel=0\), the exponential, the factor \(\kappa_0/(4\pi d)\) and \(S_R\) are common to both when \(d\) is large. Only \(S_L\) distinguishes the spins. With \(v_\uparrow,v_\downarrow\) the even-band velocities at normal incidence,

\[
P_\infty=\frac{v_\uparrow(u^2+v_\downarrow^2)-v_\downarrow(u^2+v_\uparrow^2)}{v_\uparrow(u^2+v_\downarrow^2)+v_\downarrow(u^2+v_\uparrow^2)}
=\frac{v_\uparrow-v_\downarrow}{v_\uparrow+v_\downarrow}\;
\frac{u^2-v_\uparrow v_\downarrow}{u^2+v_\uparrow v_\downarrow}.
\]

Dividing every velocity by \(\hbar/m_0\) leaves this ratio unchanged. In those units \(u=8.10\), \(v_\uparrow=8.87\) and \(v_\downarrow=2.29\) nm⁻¹, which gives \(P_\infty=0.311\).

Two limits show when \(P_\infty\) resembles the polarization of a density of states. For \(u^2\gg v_\uparrow v_\downarrow\), the second fraction tends to one. If each spin had just one parabolic band, with equal masses, then \(N\propto k_F\propto v\), and \(P_\infty\) would equal \(P_N\). The agreement would come from the special band shape: at normal incidence the high barrier weights states by velocity, and in this case the bulk density happens to be proportional to that velocity.

For \(u^2\ll v_\uparrow v_\downarrow\), the second fraction tends to minus one. The result is then the polarization of \(1/v\), the one-dimensional density of states at normal incidence, not of the bulk density.

Between these limits the sign changes at \(u^2=v_\uparrow v_\downarrow\). Since \(u^2=2\phi/m_B\) for barrier height \(\phi\), and \(v^2=2E/m\) for a band of depth \(E\),

\[
\phi^*=m_B\sqrt{\frac{E_\uparrow E_\downarrow}{m_\uparrow m_\downarrow}}
=0.4\sqrt{3.0\times0.2}\ \mathrm{eV}=0.31\ \mathrm{eV},
\]

with masses in units of \(m_0\). Full integration over \(\mathbf k_\parallel\), extrapolated to large thickness, also gives 0.31 eV. At an even height of 0.15 eV, an odd height of 3.15 eV and a thickness of 40 nm, \(P_T=-0.199\). That thickness serves to expose the limit and is no device proposal. In thinner barriers the sign change moves to lower heights, and at 1 nm lowering both heights with the same 3 eV offset leaves \(P_T\) positive in this model. The closeness to \(P_N=-0.196\) is accidental, since \(P_T\) changes with the barrier height and \(P_N\) does not. The metal and its \(P_N\) are unchanged, so the tunnelling polarization is not a property of the metal alone.

At an even height of 1.0 eV, \(P_T\) falls from 0.615 at 0.8 nm to 0.437 at 2.0 nm and 0.388 at 3.0 nm. The small minority even pocket accounts for this direction. Its velocity is well below \(u\), so \(S_\downarrow\simeq4v_\downarrow/u\), and this factor decreases as \(k_\parallel\) grows. It reaches zero at the pocket's edge, \(k_\parallel=2.29\) nm⁻¹, beyond which the pocket has no states to contribute. The majority band has \(v_\uparrow\) near \(u\), where \(S\) is almost stationary. A thicker barrier narrows the range of \(k_\parallel\), restores the pocket's share and lowers \(P_T\) towards \(P_\infty\).

If the pocket is removed and all else is kept, \(P_T\) rises from 0.568 to 0.998 at 1.0 nm. The pocket holds 7% of the minority states, yet it controls nearly all the departure from full polarization in this model.

## Beside a real memory junction

The parameters lie roughly in the regime of a CoFeB/MgO junction, with an oxide about 1 nm thick. The resistance-area product, \(1/(0.0663+0.0182)\simeq12\ \Omega\,\mu\mathrm{m}^2\), is of the order used in magnetic memory, although a memory cell has two magnetic electrodes. The 1.0 eV height is an effective value, well below half the MgO gap. The minority even pocket is atypical of ideal Fe(001), where that band misses the Fermi level along the normal; removing it imitates that case. Real junctions do not conserve symmetry and \(\mathbf k_\parallel\) perfectly. If the odd states decayed as slowly as the even ones, the example would fall from 0.568 to 0.162.

Even a perfect interface allows the symmetries to mix away from \(\mathbf k_\parallel=0\), except where a mirror plane containing \(\mathbf k_\parallel\) still separates them. For an order-of-magnitude estimate, let a momentum matrix element \(p\) couple even and odd barrier states separated by \(\Delta=3\) eV. The coupling energy is \(\hbar k_\parallel p/m_0\), so to lowest order the mixed fraction is \((\hbar k_\parallel p/m_0)^2/\Delta^2\). The same coupling shifts the levels by \((\hbar k_\parallel p/m_0)^2/\Delta\), which changes the inverse mass by \(2p^2/(m_0^2\Delta)\) in magnitude. Setting this equal to \(1/m_B-1/m_0\) fixes the size of \(p\). Only the size is borrowed: an odd level above the even one would by itself make the even mass heavier, so the light mass must come from levels below. Under the small-\(k_\parallel\) weight \(e^{-k_\parallel^2d/\kappa_0}\) alone, the mean of \(k_\parallel^2\) is \(\kappa_0/d=3.24\) nm⁻², so the mixed fraction is

\[
\eta\sim\frac{\hbar^2}{2m_0}\frac{\kappa_0}{d}\,\frac{m_0/m_B-1}{\Delta}\simeq0.06.
\]

Letting this fraction of the odd states use the slow even decay lowers \(P_T\) to 0.53. In this estimate \(\eta\) falls only as \(1/d\), so extra thickness does not suppress the leakage through mixing exponentially relative to the even current.

Other neglected effects, each applied separately to the same junction, have these sizes:

- Thermal smearing at 358 K gives 0.56.
- A bias of 0.1 V, with electrons leaving the magnet and the tilted barrier replaced by its mean height, gives 0.65. A likely reason is that the current then includes energies at which the minority pocket is shallower. The field is 1 MV/cm, about a tenth of a rough breakdown field of 10 MV/cm.
- Lowering both barriers by the mid-barrier image energy, 0.33 eV for a rough optical permittivity of 3, gives 0.49. The image lowering is smallest at mid-barrier and grows towards the interfaces, so this number understates the effect. The full profile lowers \(P_T\) much more, by an amount that depends on where the divergence at the interfaces is cut off, and it can bring \(P_T\) to zero or below. This correction should not be added if the effective height already contains it.
- An anisotropic barrier mass gives 0.69 when the normal-to-lateral mass ratio is 0.5, and 0.47 when it is 2.

None of the values listed, with the image energy taken as a flat mid-barrier shift, returns to the negative sign of \(P_N\). Magnons, spin-orbit coupling, interface resonances and disorder are not computed, and they could matter more than the listed corrections. The listed corrections already change the first decimal of \(P_T\), so its value describes this model, not a device.

A bulk density-of-states calculation thus cannot guarantee the ranking of electrodes by tunnelling polarization. If \(W_\uparrow/W_\downarrow\) is the same for all of them, \(P_T\) rises with \(P_N\) and the order survives, although the two polarizations are equal only if that ratio is one. If the ratio varies, the order can change. For a coherent crystalline junction, the calculation must also resolve which symmetries each spin has near \(\mathbf k_\parallel=0\), how fast they decay in the chosen oxide, and how they match at the actual interface. The numerical output below gives the values for each band.

## Numbers as computed

```
Barrier: thickness 1.0 nm, mass 0.4 m0, even height 1.0 eV, odd height 4.0 eV
Counter-electrode: depth 6.0 eV, mass 1.0 m0, both symmetries
up even: depth 3.0 eV, mass 1.0 m0, kF 8.874 1/nm, vF 1027.3 km/s
   DOS 5.900 1/(eV nm^3), open channels 6.266 1/nm^2, conductance 6.627e-02 S/um^2
up odd: depth 0.3 eV, mass 3.0 m0, kF 4.860 1/nm, vF 187.6 km/s
   DOS 9.694 1/(eV nm^3), open channels 1.880 1/nm^2, conductance 2.890e-05 S/um^2
down even: depth 0.2 eV, mass 1.0 m0, kF 2.291 1/nm, vF 265.2 km/s
   DOS 1.523 1/(eV nm^3), open channels 0.418 1/nm^2, conductance 1.818e-02 S/um^2
down odd: depth 1.5 eV, mass 3.0 m0, kF 10.868 1/nm, vF 419.4 km/s
   DOS 21.676 1/(eV nm^3), open channels 9.399 1/nm^2, conductance 7.348e-05 S/um^2
up total: N 15.593 1/(eV nm^3), W 53.07 m/s, G/A 6.6297e-02 S/um^2
down total: N 23.199 1/(eV nm^3), W 9.82 m/s, G/A 1.8250e-02 S/um^2
Resistance-area product: 11.83 ohm um^2
Decay constants at k_par=0: even 3.240, odd 6.480 1/nm
Odd/even exponential factor ratio at k_par=0: 1.533e-03
P_N (density of states): -0.1961
P_W (velocity times transmission): +0.6877
P with velocity only (open channels): -0.0930
P with one common barrier of 1.0 eV: +0.1617
P_T with symmetry-dependent decay: +0.5683
P_T from composition law: +0.5683
P_T without minority even pocket: +0.9978
P_T at thickness 0.8 nm: +0.6148
P_T at thickness 1.5 nm: +0.4855
P_T at thickness 2.0 nm: +0.4369
P_T at thickness 3.0 nm: +0.3875
Thick limit, k/m in 1/nm: u 8.100, v_up 8.874, v_down 2.291; P_inf +0.3106
Sign-change barrier height: formula 0.3098 eV, numerical 0.3099 eV
P_T at even height 0.15 eV, odd 3.15 eV, 40 nm: -0.1991
Periodic scalar barrier (period 0.3 nm, V=-6 eV cos, lowest edge 1 eV above E, free mass):
   decay even 5.123, odd 22.069 1/nm
P_T thermally smeared at 358 K (kT 30.9 meV): +0.5555
P of current at 0.1 V bias, electrons leaving magnet: +0.6547
Field 1.0 MV/cm; fraction of rough breakdown field 10 MV/cm: 0.10
Image lowering at mid-barrier (rough optical permittivity 3): 0.333 eV; P_T +0.4888
P_T, barrier mass ratio normal/lateral 0.5: +0.6933; 2.0: +0.4663
Symmetry mixing: mean k_par^2 3.240 1/nm^2, fraction 0.0617; P_T +0.5259
```
